# Why harmonic Wigner dynamics is classical but its thermal width is not, part 1

(Sections cited here and not found follow in the second part.)

## The ground state already shows both facts

Take one particle of mass $m$ in $V=m\omega^2x^2/2$, with $H=p^2/2m+V$. In the algebra $\hbar=1$, and temperature appears as the energy $kT$. The Wigner function of a density operator $\rho$ is

$$W(x,p)=\frac1\pi\int\langle x-y|\rho|x+y\rangle\,e^{2ipy}\,dy .$$

At zero temperature the particle is in the ground state, $\psi_0=(m\omega/\pi)^{1/4}e^{-m\omega x^2/2}$. In the product $\psi_0(x-y)\psi_0(x+y)$ the exponents add to $-\tfrac12m\omega[(x-y)^2+(x+y)^2]=-m\omega(x^2+y^2)$. The remaining integral is

$$\int e^{-m\omega y^2+2ipy}dy=\sqrt{\frac{\pi}{m\omega}}\;e^{-p^2/m\omega}.$$

The square roots cancel, and

$$W_0=\frac1\pi e^{-m\omega x^2-p^2/m\omega}=\frac1\pi e^{-2H/\omega}.$$

This has the form of a classical Boltzmann distribution $e^{-H/\Theta}$ with $\Theta=\omega/2$, although the bath is at zero temperature.

Now let this distribution flow along classical orbits. Each orbit stays on a curve of constant $H$, and $W_0$ is constant on that curve, so nothing changes. The same would be true of $e^{-H/\Theta}$ for any other $\Theta$. The flow preserves the width without determining it.

What forbids a smaller width is the uncertainty relation. The Gaussian $e^{-H/\Theta}$ has $\sigma_x^2=\Theta/m\omega^2$ and $\sigma_p^2=m\Theta$, so $\sigma_x\sigma_p=\Theta/\omega$. The condition $\sigma_x\sigma_p\ge\tfrac12$ gives $\Theta\ge\omega/2$. Quantum mechanics therefore enters through the admissible states, even where it leaves no mark on the motion.

## Why the motion is classical

For closed evolution $\partial_t\rho=-i(H\rho-\rho H)$. The potential contributes

$$-i[V(x-y)-V(x+y)]\rho=2i\left[yV'+\frac{y^3}{6}V'''+\dots\right]\rho ,$$

because even powers of $y$ cancel in the difference. Under the integral $y\,e^{2ipy}=(1/2i)\,\partial_p e^{2ipy}$. Hence $2iy$ becomes $\partial_p$, and $2iy^3/6$ becomes $\tfrac16(2i)^{-2}\partial_p^3=-\tfrac1{24}\partial_p^3$.

For the kinetic energy put $a=x-y$ and $b=x+y$. Then $\partial_a=\tfrac12(\partial_x-\partial_y)$ and $\partial_b=\tfrac12(\partial_x+\partial_y)$, so $\partial_a^2-\partial_b^2=-\partial_x\partial_y$. The contribution is

$$-i\left(-\frac1{2m}\right)(\partial_a^2-\partial_b^2)\rho=-\frac{i}{2m}\partial_x\partial_y\rho .$$

Integration by parts turns $\partial_y$ into $-2ip$, which leaves $-(p/m)\partial_xW$. Together,

$$\frac{\partial W}{\partial t}=-\frac pm W_x+V'W_p-\frac1{24}V'''W_{ppp}+\dots$$

The first two terms are the classical Liouville equation. The others contain third, fifth and higher odd derivatives of $V$. For a parabola they all vanish, whatever the shape of $W$. Adding a uniform field adds a linear term to $V$ and changes nothing in this argument.

The solution follows each phase-space point back along its orbit:

$$W(x,p,t)=W\!\left(x\cos\omega t-\frac{p}{m\omega}\sin\omega t,\;p\cos\omega t+m\omega x\sin\omega t,\;0\right).$$

"Classical" describes this transport, not the state being transported. As a test, a superposition of two packets centred at $1.5$ and $-1.2$ was evolved by the Schrödinger equation for a time $1.7$, with $m=0.7$ and $\omega=1.3$. Its Wigner function was compared with the initial one carried along Newtonian orbits. At the 65 phase-space points used, the largest difference was $7.8\times10^{-13}$, while $W$ fell as low as $-0.131$. Negative regions, which no classical probability has, are thus moved classically too. With $0.05\,x^4$ added to the potential, and Newtonian orbits computed in that new potential, the difference rose to $0.098$.

## Why the thermal width is quantum

A thermal state is built by a different equation. The operator $\Omega=e^{-\beta H}$, with $\beta=1/kT$, commutes with $H$, so

$$-\frac{\partial\Omega}{\partial\beta}=\frac12(H\Omega+\Omega H).$$

This is a sum where the time evolution has a difference. In the potential term the odd powers of $y$ now cancel:

$$\frac12[V(x-y)+V(x+y)]=V+\frac{y^2}{2}V''+\dots$$

Since $y^2$ becomes $(2i)^{-2}\partial_p^2=-\tfrac14\partial_p^2$, the first correction is $-\tfrac18V''\partial_p^2$. In the kinetic term $\partial_a^2+\partial_b^2=\tfrac12(\partial_x^2+\partial_y^2)$, so it equals $-(\partial_x^2+\partial_y^2)/8m$. Two integrations by parts turn $\partial_y^2$ into $(-2ip)^2=-4p^2$. The result is $p^2/2m-\partial_x^2/8m$, and for the parabola

$$-\frac{\partial\Omega}{\partial\beta}=H\Omega-\frac18\left(m\omega^2\,\Omega_{pp}+\frac1m\Omega_{xx}\right).$$

Here $\Omega(x,p)$ is $2\pi$ times the Wigner transform of the operator, so that the unit operator is represented by 1. This function is called the symbol of the operator.

This is the origin of the apparent conflict. Real time keeps odd derivatives of $V$, and the first quantum one is the third, which a parabola lacks. Imaginary time keeps even derivatives, and the first quantum one is the second, which is the parabola's curvature. It also keeps a quantum kinetic term, $\partial_x^2/8m$, which has no counterpart in real time. The two share the work: the $V''\partial_p^2$ term alone would broaden only the momentum distribution, and the kinetic term alone only the position distribution.

Try $\Omega=A(\beta)e^{-b(\beta)H}$. Differentiation gives

$$\Omega_{pp}=\left(-\frac bm+\frac{b^2p^2}{m^2}\right)\Omega,\qquad
\Omega_{xx}=\left(-bm\omega^2+b^2m^2\omega^4x^2\right)\Omega .$$

Therefore

$$m\omega^2\Omega_{pp}+\frac{\Omega_{xx}}m=\left(-2b\omega^2+2b^2\omega^2H\right)\Omega,$$

where $p^2/m+m\omega^2x^2=2H$ was used. The left side of the thermal equation is $(b'H-A'/A)\Omega$. Matching the coefficient of $H$ and the constant gives

$$b'=1-\frac{\omega^2b^2}{4},\qquad \frac{A'}A=-\frac{\omega^2b}{4}.$$

At $\beta=0$ the operator is unity, so $b=0$ and $A=1$. With $b=2u/\omega$ the first equation is $u'=(\omega/2)(1-u^2)$, whose solution is $u=\tanh(\beta\omega/2)$. The second becomes $(\ln A)'=-(\omega/2)\tanh(\beta\omega/2)$, so $A=1/\cosh(\beta\omega/2)$.

The prefactor gives a check. The phase-space integral of $e^{-bH}$ is $2\pi/b\omega$, so the trace is $A/b\omega=1/[2\sinh(\beta\omega/2)]$. This equals the sum of $e^{-\beta\omega(n+1/2)}$ over the levels. After normalisation,

$$W=\frac{\omega}{2\pi\Theta}e^{-H/\Theta},\qquad \Theta=\frac1b=\frac\omega2\coth\frac{\omega}{2kT}.$$

The inequality $\Theta>kT$ can be read from the equation for $b$. Classically $b'=1$ and $b=\beta$. The two second-derivative terms make $b'<1$ as soon as $b>0$, hence $b<\beta$. Cooling narrows the distribution more slowly than Boltzmann's law says, and the narrowing stops at $b=2/\omega$.

The limits follow from the hyperbolic cotangent:

- Warm bath, $kT\gg\omega$: $\coth z\approx1/z+z/3$ gives $\Theta\approx kT+\omega^2/12kT$.
- Cold bath, $kT\ll\omega$: $\coth z\approx1+2e^{-2z}$ gives $\Theta\approx\omega/2+\omega e^{-\omega/kT}$. The zero-temperature value is $\omega/2$, the width found at the start.
- Free motion, $\omega\to0$ at fixed $T$: $\Theta\to kT$. In a channel, the confined direction is broadened while nondegenerate free motion in the plane keeps the bath temperature.

## Where the bath temperature is hidden

The true temperature sits in the level occupations. Let $r=e^{-\omega/kT}$, so that level $n$ has weight $(1-r)r^n$. Since $\coth(\omega/2kT)=(1+r)/(1-r)$,

$$\Theta=\frac\omega2\,\frac{1+r}{1-r},\qquad r=\frac{\Theta-\omega/2}{\Theta+\omega/2}.$$

The relation also shows what a Gaussian that is too narrow would mean. Write $W_n$ for the Wigner function of level $n$. For $0<r<1$ we have shown that

$$\sum_n(1-r)r^nW_n=\frac{\omega}{2\pi\Theta}e^{-H/\Theta}.$$

The Cauchy–Schwarz inequality applied to the definition gives $|W_n|\le1/\pi$, so the sum converges for $|r|<1$. The right side is also analytic there, because $1/\Theta=(2/\omega)(1-r)/(1+r)$ is. The identity therefore extends to $-1<r<0$, which is the range $0<\Theta<\omega/2$. There level $n=1$ has weight $(1-r)r<0$. The function is positive, smooth and stationary, yet it describes no quantum state.

A weakly coupled bath selects $\Theta$ through its jump rates. Suppose the coupling is linear in the displacement, so that jumps connect neighbouring levels. The golden-rule rates are $\gamma(N+1)n$ downwards from level $n$ and $\gamma N(n+1)$ upwards, with $N=1/(e^{\omega/kT}-1)$. Averaging,

$$\frac{d\langle n\rangle}{dt}=\gamma N(\langle n\rangle+1)-\gamma(N+1)\langle n\rangle=-\gamma(\langle n\rangle-N).$$

The mean energy is $E=\omega(\langle n\rangle+\tfrac12)$, and $\omega(N+\tfrac12)=\Theta$. Thus $dE/dt=-\gamma(E-\Theta)$. At zero temperature $N=0$: upward jumps cease, and the ground state has no lower level to fall to. The energy $\omega/2$ remains, but it cannot be given up as heat. An oscillator with $\Theta=\omega/2$ is not a hot object.

The energy spread makes the same point. The symbol of the operator $H^2$ follows from the symmetric product rule above with $\Omega$ replaced by $H$:

$$H^2-\frac18\left(m\omega^2\,\frac1m+\frac1m\,m\omega^2\right)=H^2-\frac{\omega^2}4 .$$

Quantum averages are phase-space integrals of $W$ times the symbol. The area inside the curve of energy $H$ is $2\pi H/\omega$, so $H$ is distributed as $e^{-H/\Theta}/\Theta$, with mean $\Theta$ and mean square $2\Theta^2$. The variance is therefore

$$2\Theta^2-\frac{\omega^2}{4}-\Theta^2=\Theta^2-\frac{\omega^2}4 .$$

It vanishes at zero temperature, as it must for an energy eigenstate. Reading the Gaussian as a classical ensemble would instead give a standard deviation of $\omega/2$. Position and momentum histograms may be read directly from $W$; a histogram of $H$ may not.

## How large it is in a graded III-V channel

Consider a GaAs/AlGaAs well whose composition is graded so that the band edge is parabolic. Its width is 50 nm, the rim lies 0.23 eV above the centre and the electron mass is 0.067 of the free mass. The spring constant is

$$\kappa=\frac{2\times0.23}{25^2}=7.36\times10^{-4}\ \text{eV/nm}^2 .$$

With $\hbar$ restored, the level spacing is $\hbar\omega=\hbar\sqrt{\kappa/m}=0.0289$ eV and the period is 143 fs. The rms position is $\sqrt{\Theta/\kappa}$.

| Bath (K) | $\Theta$ (eV) | $\Theta/k$ (K) | rms position (nm) |
|---|---|---|---|
| 0 | 0.0145 | 168 | 4.43 |
| 77 | 0.0148 | 172 | 4.49 |
| 300 | 0.0285 | 331 | 6.22 |

At 77 K, $kT=0.00664$ eV, so $\hbar\omega/2kT=0.01447/0.00664=2.18$. The cotangent is 1.026, and $\Theta$ is already within 3 % of its zero-temperature value. The zero-point rms position of 4.43 nm is 44.3 angstrom.

A Monte Carlo run started from the classical distribution at 77 K would have an rms position of 3.00 nm, a third too small. It would also represent no state: $r=-0.371$, and the first two levels would have weights $1.371$ and $-0.509$. At 300 K the classical start is admissible, with $r=0.282$, but it is the quantum thermal state of a bath at 266 K. The position error is then modest, 5.93 nm instead of 6.22 nm.

The warm-bath formula gives 0.0286 eV at 300 K, close to the full 0.0285 eV. At 77 K it gives 0.01715 eV instead of 0.01484 eV, about 16 % too much. It should not be carried into the cold regime, where its correction grows as $1/T$ while the true $\Theta$ levels off.

The energy spread at 77 K is 0.0033 eV. The uncorrected Gaussian reading gives 0.0148 eV, more than four times as much.

Now switch on suddenly, in a time much shorter than the 143 fs period, a vertical field of 0.03 MV/cm, which exerts a force of 0.003 eV/nm. The minimum moves by $d=0.003/\kappa=4.08$ nm. The cloud starts at a distance $d$ from the new minimum, so its mean follows $d(1-\cos\omega t)$ and reaches $2d=8.15$ nm after half a period. The orbit map is then $(x,p)\to(-x,-p)$ about the new minimum, which leaves the width unchanged. The quantum evolution at 77 K gives a mean of 8.152 nm and an rms width of 4.490 nm, in agreement with this classical calculation. The initial width carries the quantum correction; the flight needs none. A slower switch reduces the overshoot, though not steadily: linear ramps of 50, 100, 200 and 500 fs give a largest mean of 7.38, 5.58, 4.96 and 4.45 nm, while a ramp lasting a whole number of periods (143 or 286 fs) leaves no overshoot and ends at $d$.

In a parabolic well the Wigner function moves along classical orbits, while its thermal width is set by $\Theta=\frac\omega2\coth\frac{\omega}{2kT}$ instead of $kT$. What remains is to see how a real channel departs from this ideal, and how to use the result in a Monte Carlo simulation.
